# pBasex inversion of velocity-map images: noise and regularization bias of beta: test program

```python
"""Velocity-map image inversion with projected Gaussians times Legendre polynomials.

Result under test: for F(r,theta) = F0(r) + F2(r) P2(cos theta), the image is
A c, with c the coefficients of radial Gaussians in F0 and F2. The estimate
c = K n from Poisson counts n has covariance K diag(mu) K^T, and
beta = F2/F0 (local or ring-integrated) has the first-order error of a ratio.
Tikhonov strength: lambda = (eta * largest singular value)^2.
Detector lengths are in pixels (px); the four image quadrants are added.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)

# ---------- model parameters ----------
speed_per_px = 2.0e4                      # m/s
n_side = 40                               # pixels along a quadrant side
ring_radius = np.array([14.0, 28.0])      # px
ring_width = 1.6                          # px, standard deviation in F
ring_beta = np.array([1.6, -0.4])
ring_events = np.array([40000, 60000])
windows = [(9.0, 19.0), (23.0, 33.0)]     # px, integration windows
centers = np.arange(4.0, 37.0)            # px, Gaussian basis centres
basis_width = 1.0                         # px
n_rad = len(centers)

# ---------- forward projection ----------
offset = 0.5 + np.array([-0.5, 0.5]) / np.sqrt(3.0)
ix, iz, ox, oz = np.meshgrid(np.arange(n_side), np.arange(n_side),
                             offset, offset, indexing="ij")
x_pts, z_pts = (ix + ox).ravel(), (iz + oz).ravel()
R_pts = np.hypot(x_pts, z_pts)
cos_img = z_pts / R_pts
nodes, weights = np.polynomial.legendre.leggauss(300)
y_nodes, y_weights = 22.5 * (nodes + 1), 22.5 * weights
r_line = np.sqrt(R_pts[:, None]**2 + y_nodes[None, :]**2)
u_squared = (R_pts[:, None] / r_line)**2


def project_points(center, width):
    """Projected Gaussian times P0 and P2 at all image sample points."""
    f = np.exp(-0.5 * ((r_line - center) / width)**2)
    m0 = 2 * f @ y_weights
    m2 = 2 * (f * u_squared) @ y_weights
    return m0, 0.5 * (3 * cos_img**2 * m2 - m0)


def to_pixels(values):
    """Integrate over each pixel and add the four equivalent quadrants."""
    return 4 * values.reshape(-1, 4).mean(axis=1)


# Basis images against the Abel integral with its singular kernel.
iso_pts, ani_pts = project_points(28.0, basis_width)
for point in (1501, 3203, 4402):
    R, z = R_pts[point], z_pts[point]
    if R > 34:
        continue
    for order, fast in ((0, iso_pts[point]), (2, ani_pts[point])):
        def integrand(r):
            ang = 1.0 if order == 0 else 0.5 * (3 * (z / r)**2 - 1)
            return (2 * np.exp(-0.5 * ((r - 28.0) / basis_width)**2)
                    * ang * r / np.sqrt(r + R))
        direct = quad(integrand, R, 38.0, weight="alg",
                      wvar=(-0.5, 0), limit=200)[0]
        assert abs(direct - fast) < 1e-6 * max(1.0, abs(direct))

A = np.empty((n_side**2, 2 * n_rad))
for k, center in enumerate(centers):
    iso, ani = project_points(center, basis_width)
    A[:, k], A[:, n_rad + k] = to_pixels(iso), to_pixels(ani)

# ---------- true distribution and expected image ----------
r_grid = np.arange(0.0, 40.0, 0.02)
dr = r_grid[1] - r_grid[0]
shapes = np.exp(-0.5 * ((r_grid - ring_radius[:, None]) / ring_width)**2)
amplitude = ring_events / (4 * np.pi * (shapes * r_grid**2).sum(axis=1) * dr)
mu_ring, iso_ring = [], []
for j in range(2):
    iso, ani = project_points(ring_radius[j], ring_width)
    iso_ring.append(amplitude[j] * to_pixels(iso))
    mu_ring.append(np.maximum(
        amplitude[j] * to_pixels(iso + ring_beta[j] * ani), 0))
mu = mu_ring[0] + mu_ring[1]

# ---------- event image from random 3D velocities ----------
event_image = np.zeros((n_side, n_side))
cos_grid = np.linspace(-1, 1, 4001)
reference_std = np.sqrt((5 + 10 * ring_beta / 7 - ring_beta**2) / ring_events)
for j in range(2):
    cdf_r = np.cumsum(shapes[j] * r_grid**2)
    r_ev = np.interp(rng.random(ring_events[j]), cdf_r / cdf_r[-1], r_grid)
    cdf_c = (cos_grid + 1) / 2 + ring_beta[j] * (cos_grid**3 - cos_grid) / 4
    c_ev = np.interp(rng.random(ring_events[j]), cdf_c, cos_grid)
    phi = 2 * np.pi * rng.random(ring_events[j])
    x_ev = r_ev * np.sqrt(1 - c_ev**2) * np.cos(phi)
    event_image += np.histogram2d(np.abs(x_ev), np.abs(r_ev * c_ev),
                                  bins=[np.arange(n_side + 1)] * 2)[0]
    p2_ev = 0.5 * (3 * c_ev**2 - 1)
    sample_std = 5 * p2_ev.std() / np.sqrt(ring_events[j])
    assert abs(sample_std / reference_std[j] - 1) < 0.03
    assert abs(5 * p2_ev.mean() - ring_beta[j]) < 5 * reference_std[j]
counts = event_image.ravel()
filled = mu > 5
chi2 = np.sum((counts[filled] - mu[filled])**2 / mu[filled])
n_filled = filled.sum()
assert abs(chi2 - n_filled) < 5 * np.sqrt(2 * n_filled + np.sum(1 / mu[filled]))

# ---------- gain of the projection for a fine radial wave ----------
q_wave, R_wave, envelope = 2.0, 20.0, 5.0
y = np.arange(0, 60, 0.005)
r_w = np.sqrt(R_wave**2 + y**2)
wave = np.exp(1j * q_wave * r_w - 0.5 * ((r_w - R_wave) / envelope)**2)
wave[0] *= 0.5                             # trapezoid end weight
u2 = (R_wave / r_w)**2
gain_0 = abs(2 * wave.sum() * 0.005)
gain_2 = abs(2 * (wave * u2).sum() * 0.005)
gain_leak = abs((wave * (u2 - 1)).sum() * 0.005)
gain_law = np.sqrt(2 * np.pi * R_wave / q_wave)
assert abs(gain_0 / gain_law - 1) < 0.03
assert abs(gain_2 / gain_law - 1) < 0.03
assert abs(gain_leak / (gain_law / (2 * q_wave * R_wave)) - 1) < 0.05

# ---------- regularized inverse ----------
U, sing, Vt = np.linalg.svd(A, full_matrices=False)


def inverse(eta):
    return (Vt.T * (sing / (sing**2 + (eta * sing[0])**2))) @ U.T


augmented = np.vstack([A, 1e-2 * sing[0] * np.eye(2 * n_rad)])
c_aug = np.linalg.lstsq(augmented, np.append(counts, np.zeros(2 * n_rad)),
                        rcond=None)[0]
assert np.allclose(c_aug, inverse(1e-2) @ counts, rtol=1e-7, atol=1e-7)


def basis_at(r):
    return np.exp(-0.5 * ((r - centers) / basis_width)**2)


phi_grid = np.exp(-0.5 * ((r_grid[:, None] - centers) / basis_width)**2)
zero = np.zeros(n_rad)


def pair(v):
    """Same radial functional acting on F2 (numerator) and F0 (denominator)."""
    return np.append(zero, v), np.append(v, zero)


ring_fun, mean_fun, true_mean = [], [], []
F0_true = amplitude @ shapes
for low, high in windows:
    inside = (r_grid >= low) & (r_grid <= high)
    w = 4 * np.pi * r_grid**2 * dr * inside
    ring_fun.append(pair(w @ phi_grid))
    mean_fun.append((np.append((w * r_grid) @ phi_grid, zero),
                     np.append(w @ phi_grid, zero)))
    true_mean.append((w * r_grid) @ F0_true / (w @ F0_true))
point_fun = pair(basis_at(ring_radius[0]))


def ratio(functional, K, image):
    """Ratio of two functionals, its standard error, and pixel influence."""
    num, den = functional
    c = K @ image
    value = (num @ c) / (den @ c)
    influence = (num - value * den) @ K / (den @ c)
    return value, np.sqrt(np.sum(influence**2 * image)), influence


# ---------- unregularized inversion ----------
K0 = inverse(0.0)
plain = [ratio(f, K0, mu) for f in ring_fun]
for j in range(2):
    assert abs(plain[j][0] - ring_beta[j]) < 1e-3
assert abs(ratio(point_fun, K0, mu)[0] - ring_beta[0]) < 1e-3
amplification = [plain[j][1] / reference_std[j] for j in range(2)]
share_in = np.sum(plain[0][2]**2 * mu_ring[1]) / plain[0][1]**2
share_out = np.sum(plain[1][2]**2 * mu_ring[0]) / plain[1][1]**2
assert share_in > 3 * share_out

fit = [ratio(f, K0, counts) for f in ring_fun]
fit_mean = [ratio(f, K0, counts) for f in mean_fun]
for j in range(2):
    assert abs(fit[j][0] - ring_beta[j]) < 4 * fit[j][1]
    assert abs(fit_mean[j][0] - true_mean[j]) < 4 * fit_mean[j][1]

# Coefficient noise against profile noise, and the empty gap between rings.
c_mean = K0 @ mu
k_peak = int(np.argmin(abs(centers - ring_radius[0])))
coef_noise = np.sqrt(np.sum(K0[k_peak]**2 * mu)) / c_mean[k_peak]
F0_row = basis_at(ring_radius[0]) @ K0[:n_rad]
prof_noise = np.sqrt(np.sum(F0_row**2 * mu)) / (F0_row @ mu)
assert coef_noise > prof_noise
gap_row = basis_at(21.0) @ K0[:n_rad]
gap_noise = np.sqrt(np.sum(gap_row**2 * mu))
gap_true = np.interp(21.0, r_grid, F0_true)
assert gap_noise > gap_true

# ---------- scan of the regularization strength ----------
etas = np.append(0.0, 10.0**np.arange(-5, -0.49, 0.25))
scan, risk_estimate = [], []
for eta in etas:
    K = inverse(eta)
    row = []
    for functional in (point_fun, ring_fun[0]):
        value, std, _ = ratio(functional, K, mu)
        bias = value - ring_beta[0]
        row += [bias, std, np.hypot(bias, std)]
    scan.append(row)
    leverage = np.sum(A * K.T, axis=1)
    residual = counts - A @ (K @ counts)
    risk_estimate.append(residual @ residual + 2 * leverage @ counts
                         - counts.sum())
scan = np.array(scan)
best_point, best_ring = np.argmin(scan[:, 2]), np.argmin(scan[:, 5])
best_risk = int(np.argmin(risk_estimate))
gain_point = scan[best_point, 2] / scan[0, 2]
gain_ring = scan[best_ring, 5] / scan[0, 5]
assert gain_point < 1 and gain_point < gain_ring

# An isotropic ring acquires a false beta only through regularization.
false_0 = ratio(ring_fun[1], K0, iso_ring[1])[0]
false_reg = ratio(ring_fun[1], inverse(0.1), iso_ring[1])[0]
assert abs(false_0) < 1e-3 < abs(false_reg)

# ---------- ensemble of Poisson images ----------
n_images = 2000
images = rng.poisson(mu, size=(n_images, mu.size)).astype(float)
K_test = inverse(1e-2)
ensemble = []
for K, functional in ((K0, ring_fun[0]), (K0, ring_fun[1]),
                      (K_test, point_fun)):
    coefs = images @ K.T
    betas = (coefs @ functional[0]) / (coefs @ functional[1])
    value, std, _ = ratio(functional, K, mu)
    assert abs(betas.std() / std - 1) < 0.08
    assert abs(betas.mean() - value) < 5 * std / np.sqrt(n_images)
    ensemble.append((betas.std(), std))
H = A @ K_test
risk = np.sum((H @ mu - mu)**2) + np.sum(H**2 @ mu)
residuals = images - images @ H.T
estimates = (np.sum(residuals**2, axis=1) + 2 * images @ np.diag(H)
             - images.sum(axis=1))
assert abs(estimates.mean() - risk) < 4 * estimates.std() / np.sqrt(n_images)

# ---------- output ----------
print(f"speed per pixel: {speed_per_px:.1e} m/s; quadrant side: {n_side} px")
print(f"basis: {n_rad} Gaussians, centres {centers[0]:.0f} to "
      f"{centers[-1]:.0f} px, width {basis_width:.1f} px")
print(f"fit: {A.shape[0]} pixels, {A.shape[1]} coefficients")
print(f"ring width in F: {ring_width:.1f} px")
print(f"singular values: max {sing[0]:.4g}, min {sing[-1]:.4g} px^3,"
      f" ratio {sing[0] / sing[-1]:.4g}")
print(f"event image chi^2 per pixel: {chi2 / n_filled:.3f} ({n_filled} pixels)")
print(f"wave test: q = {q_wave:.1f} rad/px, R = {R_wave:.0f} px, "
      f"envelope {envelope:.0f} px")
print(f"  gain law {gain_law:.3f} px; P0 {gain_0:.3f} px; P2 {gain_2:.3f} px")
print(f"  leak P2 to P0: {gain_leak:.4f} px; "
      f"law {gain_law / (2 * q_wave * R_wave):.4f} px")
for j, name in enumerate(("inner", "outer")):
    v = fit_mean[j][0] * speed_per_px
    dv = fit_mean[j][1] * speed_per_px
    energy = 0.5 * const.m_e * v**2
    print(f"{name} ring: radius {ring_radius[j]:.0f} px, "
          f"{ring_events[j]} events, window {windows[j]} px")
    print(f"  beta true {ring_beta[j]:.2f}, fitted {fit[j][0]:.4f} "
          f"+- {fit[j][1]:.4f}")
    print(f"  mean radius true {true_mean[j]:.4f} px, fitted "
          f"{fit_mean[j][0]:.4f} +- {fit_mean[j][1]:.4f} px")
    print(f"  mean speed {v:.5g} +- {dv:.2g} m/s")
    print(f"  energy at mean speed {energy:.4e} J = {energy / const.e:.4f} eV")
    print(f"  beta std: image {plain[j][1]:.5f}, 3D {reference_std[j]:.5f}, "
          f"amplification {amplification[j]:.3f}")
print(f"inner beta variance from outer-ring counts: {100 * share_in:.2f} %")
print(f"outer beta variance from inner-ring counts: {100 * share_out:.3g} %")
print(f"relative noise at 14 px: coefficient {100 * coef_noise:.2f} %, "
      f"F0 {100 * prof_noise:.2f} %")
print(f"F0 at 21 px: true {gap_true:.2e}, noise {gap_noise:.2e} px^-3")
print("inner beta, eta: local bias, std, rms error | ring bias, std, rms error")
for i in (0, 5, 9, 11, 13, 15, 17):
    a = scan[i]
    print(f"  {etas[i]:.2e}: {a[0]:+.4f} {a[1]:.4f} {a[2]:.4f} | "
          f"{a[3]:+.4f} {a[4]:.4f} {a[5]:.4f}")
print(f"best eta for local beta: {etas[best_point]:.2e}, "
      f"rms error {scan[best_point, 2]:.4f}, ratio to eta=0 {gain_point:.3f}")
print(f"best eta for ring beta: {etas[best_ring]:.2e}, "
      f"rms error {scan[best_ring, 5]:.4f}, ratio to eta=0 {gain_ring:.3f}")
print(f"eta from image risk estimate: {etas[best_risk]:.2e}")
print(f"  rms error there: local beta {scan[best_risk, 2]:.4f}, "
      f"ring beta {scan[best_risk, 5]:.4f}")
print(f"isotropic outer ring, false beta: eta=0 {false_0:.1e}, "
      f"eta=0.1 {false_reg:+.4f}")
print(f"ensemble of {n_images} images, beta std (sampled, formula):")
for name, (a, b) in zip(("inner ring, eta=0", "outer ring, eta=0",
                         "local 14 px, eta=0.01"), ensemble):
    print(f"  {name}: {a:.5f}, {b:.5f}")
print(f"image risk at eta=0.01: formula {risk:.1f}, mean estimate "
      f"{estimates.mean():.1f} +- {estimates.std() / np.sqrt(n_images):.1f}"
      " counts^2")
print("success")
```

It prints:

```
speed per pixel: 2.0e+04 m/s; quadrant side: 40 px
basis: 33 Gaussians, centres 4 to 36 px, width 1.0 px
fit: 1600 pixels, 66 coefficients
ring width in F: 1.6 px
singular values: max 3571, min 0.8819 px^3, ratio 4049
event image chi^2 per pixel: 1.028 (784 pixels)
wave test: q = 2.0 rad/px, R = 20 px, envelope 5 px
  gain law 7.927 px; P0 7.958 px; P2 7.953 px
  leak P2 to P0: 0.1009 px; law 0.0991 px
inner ring: radius 14 px, 40000 events, window (9.0, 19.0) px
  beta true 1.60, fitted 1.6111 +- 0.0215
  mean radius true 14.3544 px, fitted 14.3332 +- 0.0299 px
  mean speed 2.8666e+05 +- 6e+02 m/s
  energy at mean speed 3.7429e-20 J = 0.2336 eV
  beta std: image 0.02147, 3D 0.01087, amplification 1.976
outer ring: radius 28 px, 60000 events, window (23.0, 33.0) px
  beta true -0.40, fitted -0.4025 +- 0.0114
  mean radius true 28.1789 px, fitted 28.1331 +- 0.0263 px
  mean speed 5.6266e+05 +- 5.3e+02 m/s
  energy at mean speed 1.4420e-19 J = 0.9000 eV
  beta std: image 0.01137, 3D 0.00843, amplification 1.348
inner beta variance from outer-ring counts: 57.96 %
outer beta variance from inner-ring counts: 0.197 %
relative noise at 14 px: coefficient 119.87 %, F0 3.95 %
F0 at 21 px: true 3.84e-04, noise 6.82e-02 px^-3
inner beta, eta: local bias, std, rms error | ring bias, std, rms error
  0.00e+00: -0.0000 0.1063 0.1063 | -0.0000 0.0215 0.0215
  1.00e-04: -0.0000 0.1025 0.1025 | -0.0000 0.0214 0.0214
  1.00e-03: -0.0008 0.0705 0.0705 | -0.0001 0.0208 0.0208
  3.16e-03: -0.0065 0.0549 0.0553 | -0.0008 0.0202 0.0202
  1.00e-02: -0.0445 0.0391 0.0592 | -0.0076 0.0193 0.0208
  3.16e-02: -0.2190 0.0225 0.2202 | -0.0694 0.0172 0.0715
  1.00e-01: -0.6253 0.0095 0.6254 | -0.4992 0.0105 0.4993
best eta for local beta: 5.62e-03, rms error 0.0502, ratio to eta=0 0.473
best eta for ring beta: 5.62e-03, rms error 0.0200, ratio to eta=0 0.931
eta from image risk estimate: 1.00e-02
  rms error there: local beta 0.0592, ring beta 0.0208
isotropic outer ring, false beta: eta=0 1.4e-09, eta=0.1 +0.0136
ensemble of 2000 images, beta std (sampled, formula):
  inner ring, eta=0: 0.02145, 0.02147
  outer ring, eta=0: 0.01137, 0.01137
  local 14 px, eta=0.01: 0.03904, 0.03905
image risk at eta=0.01: formula 4911.2, mean estimate 5040.0 +- 146.5 counts^2
success
```
